# Interferometric defect detection and the factor of two over dark field: a numerical check

```python
# Result under test: for equal illumination and collection, adding a strong
# coherent reference to the field scattered by a small particle changes the
# shot-noise SNR from sqrt(Ns) (ideal dark field) to 2*m*|cos(phase)|*sqrt(Ns),
# a gain of at most two in the limit of a strong reference; both SNRs then
# scale as particle volume.
# Ns: detected scattered photons, Nr: detected reference photons,
# m: mode overlap. SNR = change of mean count / std with particle present.
# The Fisher information on sqrt(Ns) never exceeds its dark-field value 4.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammainc, gammaln, spherical_jn, spherical_yn, xlogy
from scipy.stats import norm

rng = np.random.default_rng(12345)


def close(value, target, rel):
    return abs(value - target) <= rel * abs(target)


def pmf(counts, mean):
    return np.exp(xlogy(counts, mean) - mean - gammaln(counts + 1.0))


def count_grid(mean_a, mean_b):
    low, high = min(mean_a, mean_b), max(mean_a, mean_b)
    start = max(0, int(low - 12 * np.sqrt(low)))
    return np.arange(start, int(high + 12 * np.sqrt(high) + 60), dtype=float)


# ---------- example inputs (round model parameters) ----------
wavelength = 266e-9
diameter = 20e-9
index = 1.5
intensity = 1e10            # W/m^2 = 10 mW/um^2
dwell = 100e-9
efficiency = 0.1
cell_area = 0.1e-12
channels = 1000
Nr = 1e6
wafer_diameter = 0.3
k0 = 2 * np.pi / wavelength
photon_energy = const.h * const.c / wavelength


# ---------- scattering: small-sphere law against full Mie series ----------
def rayleigh(d):
    contrast = (index**2 - 1) / (index**2 + 2)
    return 8 * np.pi / 3 * k0**4 * (d / 2)**6 * contrast**2


def mie(d):
    x = k0 * d / 2
    y = index * x
    total = 0.0
    for n in range(1, 5):
        jx, jy, nx = spherical_jn(n, x), spherical_jn(n, y), spherical_yn(n, x)
        djx = spherical_jn(n, x, derivative=True)
        djy = spherical_jn(n, y, derivative=True)
        dnx = spherical_yn(n, x, derivative=True)
        px, py, xi = x * jx, y * jy, x * (jx + 1j * nx)
        dpx, dpy = jx + x * djx, jy + y * djy
        dxi = jx + 1j * nx + x * (djx + 1j * dnx)
        a = (index * py * dpx - px * dpy) / (index * py * dxi - xi * dpy)
        b = (py * dpx - index * px * dpy) / (py * dxi - index * xi * dpy)
        total += (2 * n + 1) * (abs(a)**2 + abs(b)**2)
    return 2 * np.pi / k0**2 * total


mie_ratio = mie(diameter) / rayleigh(diameter)
mie_power = np.log2(mie(diameter) / mie(diameter / 2))
assert close(mie_ratio, 1.0, 0.02)
assert abs(mie_power - 6) < 0.03


def photons(d):
    return intensity * rayleigh(d) * dwell / photon_energy * efficiency


Ns = photons(diameter)
Ns_half = photons(diameter / 2)
s = np.sqrt(Ns)

# ---------- quantum statistics of a coherent scattered field ----------
dim, alpha = 70, 2.0
lower = np.diag(np.sqrt(np.arange(1, dim)), 1)
state = expm(alpha * (lower.T - lower))[:, 0]


def operator_snr(op):
    mean = state @ op @ state
    return mean / np.sqrt(state @ op @ op @ state - mean**2)


fock_dark = operator_snr(lower.T @ lower)
fock_quadrature = operator_snr(lower + lower.T)
assert close(fock_dark, alpha, 1e-6)
assert close(fock_quadrature, 2 * alpha, 1e-6)

# ---------- mode mismatch and phase error, one bucket detector ----------
waist_ratio, phase = 1.5, np.pi / 6
overlap = 2 * waist_ratio / (1 + waist_ratio**2)
R = 1e4                     # amplitude of a very strong reference


def mode(rho, w):
    return np.sqrt(2 / np.pi) / w * np.exp(-(rho / w)**2)


def ring_change(rho):
    us, ur = mode(rho, 1.0), mode(rho, waist_ratio)
    field = R * ur + s * np.exp(1j * phase) * us
    return 2 * np.pi * rho * (abs(field)**2 - (R * ur)**2)


change = quad(ring_change, 0, 12, epsabs=1e-5, limit=200)[0]
bucket_gain = change / np.sqrt(R**2 + change) / s
imperfect_gain = 2 * overlap * np.cos(phase)
assert close(bucket_gain, imperfect_gain, 2e-3)


# ---------- finite reference: Poisson moments against closed forms ----------
def poisson_snr(mean_off, mean_on):
    n = count_grid(mean_off, mean_on)
    p0, p1 = pmf(n, mean_off), pmf(n, mean_on)
    m0, m1 = p0 @ n, p1 @ n
    return abs(m1 - m0) / np.sqrt(p1 @ (n - m1)**2)


def constructive_gain(r):
    return 1 + r / (1 + r)


for r in (0.5, 2.0, 5.0):
    direct = poisson_snr((2 * r)**2, (2 * r + 2)**2) / poisson_snr(0.0, 4.0)
    assert close(direct, constructive_gain(r), 1e-6) and direct < 2
weak_destructive = poisson_snr(16.0, 4.0) / poisson_snr(0.0, 4.0)
assert close(weak_destructive, (2 * 2 - 1) / (2 - 1), 1e-6)
gain_example = constructive_gain(np.sqrt(Nr / Ns))


# ---------- Fisher information on the scattered amplitude ----------
def fisher_sum(a, ref, phi):
    def mean(amp):
        return abs(ref + amp * np.exp(1j * phi))**2
    n = np.arange(0, 500, dtype=float)
    h = 1e-4
    p = pmf(n, mean(a))
    slope = (pmf(n, mean(a + h)) - pmf(n, mean(a - h))) / (2 * h)
    keep = p > 1e-30
    return np.sum(slope[keep]**2 / p[keep])


fisher_dark = fisher_sum(3.0, 0.0, 0.0)
fisher_in_phase = fisher_sum(3.0, 7.0, 0.0)
fisher_opposed = fisher_sum(3.0, 7.0, np.pi)
fisher_tilted = fisher_sum(3.0, 7.0, 0.8)
for value in (fisher_dark, fisher_in_phase, fisher_opposed):
    assert close(value, 4.0, 1e-5)
tilted_mean = abs(7 + 3 * np.exp(0.8j))**2
assert close(fisher_tilted, 4 * (3 + 7 * np.cos(0.8))**2 / tilted_mean, 1e-5)
assert fisher_tilted < 4


# ---------- yes/no decision with equal priors ----------
def least_error(mean_off, mean_on):
    n = count_grid(mean_off, mean_on)
    return 0.5 * np.sum(np.minimum(pmf(n, mean_off), pmf(n, mean_on)))


errors = {}
for number in (0.25, 4.0):
    dark = least_error(0.0, number)
    ref = least_error(R**2, (R + np.sqrt(number))**2)
    assert close(dark, 0.5 * np.exp(-number), 1e-8)
    assert close(ref, norm.sf(np.sqrt(number)), 0.01)
    errors[number] = (dark, ref)
assert errors[0.25][1] < errors[0.25][0]
assert errors[4.0][1] > errors[4.0][0]
error_destructive = least_error(16.0, 4.0)
assert error_destructive > errors[4.0][0]
crossover = brentq(lambda n: norm.sf(np.sqrt(n)) - 0.5 * np.exp(-n), 0.5, 4)

# ---------- rare defects: photons for 50% capture ----------
false_alarm = 1e-12
cells = np.pi * wafer_diameter**2 / 4 / cell_area


def dark_needed(background):
    threshold = 1
    while gammainc(threshold, background) > false_alarm:
        threshold += 1
    needed = brentq(lambda n: gammainc(threshold, background + n) - 0.5,
                    1e-9, 100)
    return threshold, needed


n = np.arange(R**2 - 12 * R, R**2 + 26 * R)
tail = np.cumsum(pmf(n, R**2)[::-1])[::-1]
first = np.argmax(tail <= false_alarm)
amplitude_needed = brentq(
    lambda a: np.sum(pmf(n[first:], (R + a)**2)) - 0.5, 1, 7)
ref_needed = (norm.isf(false_alarm) / 2)**2
assert close(amplitude_needed**2, ref_needed, 3e-3)
backgrounds = (0.0, 0.01, 0.1, 1.0)
dark_table = [dark_needed(b) for b in backgrounds]
assert close(dark_table[0][1], np.log(2), 1e-8)
assert dark_table[0][1] < ref_needed < dark_table[-1][1]

# ---------- neglected noise, tested by simulated photon counts ----------
samples = 400000


def sampled_snr(on, off):
    return (on.mean() - off.mean()) / on.std()


read_noise = 10.0
noise = rng.normal(0, read_noise, (4, samples))
dark_read = sampled_snr(rng.poisson(Ns, samples) + noise[0], noise[1])
ref_read = sampled_snr(rng.poisson((R + s)**2, samples) + noise[2],
                       rng.poisson(R**2, samples) + noise[3])
read_gain = 2 * np.sqrt(1 + read_noise**2 / Ns)
assert close(ref_read / dark_read, read_gain, 0.02)

haze_fraction = 1e-7
Nb = (intensity * cell_area * dwell / photon_energy
      * haze_fraction * efficiency)
haze = np.sqrt(Nb / 2) * (rng.normal(size=(4, samples))
                          + 1j * rng.normal(size=(4, samples)))
dark_haze = Ns / np.sqrt(Ns * (1 + 2 * Nb) + Nb * (1 + Nb))
ref_haze = 2 * np.sqrt(Ns / (1 + 2 * Nb))
sim_dark = sampled_snr(rng.poisson(abs(s + haze[0])**2),
                       rng.poisson(abs(haze[1])**2))
sim_ref = sampled_snr(rng.poisson(abs(R + s + haze[2])**2),
                      rng.poisson(abs(R + haze[3])**2))
assert close(sim_dark, dark_haze, 0.02)
assert close(sim_ref, ref_haze, 0.02)

laser_noise = 1e-3
power = 1 + laser_noise * rng.normal(size=(2, samples))
sim_laser = sampled_snr(rng.poisson(power[0] * (np.sqrt(Nr) + s)**2),
                        rng.poisson(power[1] * Nr))
ref_laser = 2 * s / np.sqrt(1 + laser_noise**2 * Nr)
assert close(sim_laser, ref_laser, 0.02)

# ---------- silicon surface and heating (rough material values) ----------
n_si, kappa_si = 2.0 + 4.4j, 150.0
reflection, _ = np.linalg.solve(np.array([[1, -1], [1, n_si]]),
                                np.array([-1, 1], dtype=complex))
assert abs(reflection - (1 - n_si) / (1 + n_si)) < 1e-12
drive = abs(1 + reflection * np.exp(1j * k0 * diameter))**2
Ns_surface = Ns * drive**2   # same factor for collection along the normal
lit_area = channels * cell_area
total_power = intensity * lit_area
radius = np.sqrt(lit_area / np.pi)
absorbed = (1 - abs(reflection)**2) * total_power
heating = absorbed / (np.pi * radius * kappa_si)
points = 1000
axis = (np.arange(points) + 0.5) / points * 2 * radius - radius
distance = np.hypot(axis[:, None], axis[None, :])
kernel = np.where(distance < radius, 1 / distance, 0.0)
heat_sum = (absorbed / lit_area / (2 * np.pi * kappa_si)
            * kernel.sum() * (2 * radius / points)**2)
assert close(heat_sum, heating, 0.01)

# ---------- printed numbers ----------
print(f"wavelength {wavelength*1e9:.0f} nm, sphere index {index}")
print(f"intensity {intensity*1e-9:.0f} mW/um2, dwell {dwell*1e9:.0f} ns")
print(f"detection efficiency {efficiency}, reference photons {Nr:.0e}")
print(f"photon energy {photon_energy/const.e:.3f} eV")
print(f"cross-section at 20 nm {rayleigh(diameter)*1e18:.4f} nm2")
print(f"Mie/small-sphere ratio {mie_ratio:.4f}, power of d {mie_power:.3f}")
for d, num in ((diameter / 2, Ns_half), (diameter, Ns)):
    print(f"d = {d*1e9:.0f} nm: scattered photons detected {num:.3f}")
    print(f"  interference signal {2*np.sqrt(Nr*num):.0f} counts")
    print(f"  SNR dark {np.sqrt(num):.3f}, strong ref {2*np.sqrt(num):.3f}")
print(f"reference shot noise {np.sqrt(Nr):.0f} counts")
print(f"Fock test, 4 photons: SNR {fock_dark:.3f}, {fock_quadrature:.3f}")
print(f"gain at this finite reference, constructive {gain_example:.4f}")
print(f"waist ratio {waist_ratio}: overlap {overlap:.4f}")
print(f"gain with that overlap and 30 deg phase {imperfect_gain:.3f}")
print(f"gain, destructive, Nr = 4 Ns: {weak_destructive:.3f}")
print(f"  its decision error at Ns = 4: {error_destructive:.5f}")
print(f"Fisher info: dark {fisher_dark:.4f}, in phase {fisher_in_phase:.4f}")
print(f"  opposed {fisher_opposed:.4f}, at 0.8 rad {fisher_tilted:.4f}")
print("  (amplitudes: particle 3, reference 7)")
for number, (dark, ref) in errors.items():
    print(f"error at Ns = {number}: dark {dark:.5f}, strong ref {ref:.5f}")
print(f"equal decision errors at Ns = {crossover:.3f} photons")
print(f"300 mm wafer: {cells:.3e} cells of {cell_area*1e12:.1f} um2")
print(f"false alarms per wafer at 1e-12 per cell {cells*false_alarm:.2f}")
print(f"scan time, {channels} channels {cells*dwell/channels:.1f} s")
print(f"50% capture, strong ref: {ref_needed:.2f} photons")
for b, (threshold, needed) in zip(backgrounds, dark_table):
    print(f"  dark, background {b}: threshold {threshold}, Ns {needed:.2f}")
print(f"read noise {read_noise:.0f} counts: gain {read_gain:.3f}")
print(f"  SNR dark {Ns/np.sqrt(Ns+read_noise**2):.3f}, ref {2*s:.3f}")
print(f"haze fraction {haze_fraction:.0e}: {Nb:.3f} photons per cell, one mode")
print(f"  SNR dark {dark_haze:.3f}, ref {ref_haze:.3f}")
print(f"  gain with haze {ref_haze/dark_haze:.3f}")
print(f"laser noise {laser_noise*100:.1f} %: ref SNR {ref_laser:.3f}")
print(f"  gain with laser noise {ref_laser/s:.3f}")
print(f"silicon index (rough) {n_si.real} + {n_si.imag}i")
print(f"  reflectance {abs(reflection)**2:.3f}, drive factor {drive:.3f}")
print(f"  photons {Ns_surface:.2f}, SNR dark {np.sqrt(Ns_surface):.3f}")
print(f"  SNR strong ref {2*np.sqrt(Ns_surface):.3f}")
print(f"total power {total_power:.2f} W on {lit_area*1e12:.0f} um2")
print(f"silicon conductivity (rough) {kappa_si:.0f} W/(m K)")
print(f"steady heating of a resting spot {heating:.0f} K")
print("done: every assertion held")
```

Running it gives:

```
wavelength 266 nm, sphere index 1.5
intensity 10 mW/um2, dwell 100 ns
detection efficiency 0.1, reference photons 1e+06
photon energy 4.661 eV
cross-section at 20 nm 0.2256 nm2
Mie/small-sphere ratio 1.0036, power of d 6.004
d = 10 nm: scattered photons detected 0.472
  interference signal 1374 counts
  SNR dark 0.687, strong ref 1.374
d = 20 nm: scattered photons detected 30.211
  interference signal 10993 counts
  SNR dark 5.496, strong ref 10.993
reference shot noise 1000 counts
Fock test, 4 photons: SNR 2.000, 4.000
gain at this finite reference, constructive 1.9945
waist ratio 1.5: overlap 0.9231
gain with that overlap and 30 deg phase 1.599
gain, destructive, Nr = 4 Ns: 3.000
  its decision error at Ns = 4: 0.02168
Fisher info: dark 4.0000, in phase 4.0000
  opposed 4.0000, at 0.8 rad 2.8441
  (amplitudes: particle 3, reference 7)
error at Ns = 0.25: dark 0.38940, strong ref 0.30854
error at Ns = 4.0: dark 0.00916, strong ref 0.02275
equal decision errors at Ns = 1.536 photons
300 mm wafer: 7.069e+11 cells of 0.1 um2
false alarms per wafer at 1e-12 per cell 0.71
scan time, 1000 channels 70.7 s
50% capture, strong ref: 12.37 photons
  dark, background 0.0: threshold 1, Ns 0.69
  dark, background 0.01: threshold 5, Ns 4.66
  dark, background 0.1: threshold 8, Ns 7.57
  dark, background 1.0: threshold 15, Ns 13.67
read noise 10 counts: gain 4.152
  SNR dark 2.647, ref 10.993
haze fraction 1e-07: 1.339 photons per cell, one mode
  SNR dark 2.826, ref 5.732
  gain with haze 2.028
laser noise 0.1 %: ref SNR 7.773
  gain with laser noise 1.414
silicon index (rough) 2.0 + 4.4i
  reflectance 0.718, drive factor 0.596
  photons 10.74, SNR dark 3.277
  SNR strong ref 6.553
total power 1.00 W on 100 um2
silicon conductivity (rough) 150 W/(m K)
steady heating of a resting spot 106 K
done: every assertion held
```
